# Potential gain of a lossless metal slab matched to its exit medium: verification in Python

```python
"""Result under test: a lossless slab (0<z<d) of permittivity -e3, between input
medium e1 (z<0) and exit medium e3 (z>d), has quasistatic potential gain
    t = 2*e1/(e1+e3)*exp(q*d).
t = potential at the exit face / incident potential at the input face, where the
incident potential is that of the sources with e1 filling all space.
q: lateral wavenumber (1/nm); d: slab thickness; h: distance from mask to slab;
em: slab permittivity; r: reflected amplitude at z=0; k0: vacuum wavenumber.
Time factor exp(-i*omega*t), so absorption means a positive imaginary part."""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# Rough typical inputs: silica-like spacer, silver, photoresist, 375 nm light
e1, e3, loss = 2.2, 2.9, 0.25
d, h, period, wavelength = 35.0, 20.0, 120.0, 375.0
fermi_speed = 1.4e6      # m/s, rough value for silver
resist_loss = 0.05       # rough imaginary permittivity of the resist
detuning = 0.3           # trial error in the real permittivity of silver
q = 2*np.pi/period
k0 = 2*np.pi/wavelength
silver = -e3 + 1j*loss
prefactor = 2*e1/(e1 + e3)


def response(q, em, e_in=e1, e_out=e3, k0=0.0, d=d):
    """Closed-form t and r; for k0>0 they refer to the tangential E field."""
    kin, km, kout = [np.sqrt(q*q - e*k0*k0 + 0j) for e in (e_in, em, e_out)]
    y1, ym, y3 = e_in/kin, em/km, e_out/kout
    up, down = np.exp(km*d), np.exp(-km*d)
    den = (y1+ym)*(ym+y3)*up + (y1-ym)*(ym-y3)*down
    refl = ((y1-ym)*(ym+y3)*up + (y1+ym)*(ym-y3)*down)/den
    return 4*y1*ym/den, refl


def fem(q, em, step=0.125, margin=240.0):
    """Potential of a charge sheet at z=-h by linear finite elements, in units
    of its free-space (all e1) potential at z=0. Returns a lookup by z."""
    n = int(round((2*margin + d)/step))
    mid = -margin + (np.arange(n) + 0.5)*step
    eps = np.where(mid < 0, e1, np.where(mid < d, em, e3)).astype(complex)
    diag = eps*(1/step + q*q*step/3)
    off = eps*(-1/step + q*q*step/6)
    band = np.zeros((3, n - 1), complex)     # potential is zero at both ends
    band[1] = diag[:-1] + diag[1:]
    band[0, 1:] = off[1:-1]
    band[2, :-1] = off[1:-1]
    source = np.zeros(n - 1, complex)
    source[int(round((margin - h)/step)) - 1] = 1.0
    phi = solve_banded((1, 1), band, source)
    phi = phi/(np.exp(-q*h)/(2*e1*q))
    return lambda z: phi[int(round((z + margin)/step)) - 1]


def maxwell_gain(q, em, k0):
    """Tangential E gain by integrating the p-polarized wave equation."""
    kin, kout = np.sqrt(q*q - e1*k0*k0), np.sqrt(q*q - e3*k0*k0)

    def rhs(z, y):
        return [em*y[1], (q*q/em - k0*k0)*y[0]]
    start = np.array([1.0, -kout/e3], complex)
    sol = solve_ivp(rhs, (d, 0.0), start, method="DOP853",
                    rtol=1e-10, atol=1e-13)
    magnetic, electric = sol.y[:, -1]
    incident_magnetic = (magnetic - electric*e1/kin)/2
    return start[1]/(-kin/e1*incident_magnetic)


def close(a, b, tol):
    return abs(a - b) <= tol*abs(b)


# Symbolic solution of the four boundary equations
s1, sm, s3, X = sp.symbols("s1 sm s3 X", positive=True)   # X = exp(q*d)
A, B, R, T = sp.symbols("A B R T")


def boundary_solution(slab):
    return sp.solve([1 + R - A - B, s1*(1 - R) - slab*(A - B),
                     A/X + B*X - T, slab*(A/X - B*X) - s3*T],
                    [A, B, R, T], dict=True)[0]


ideal_sol = boundary_solution(-s3)
assert sp.simplify(ideal_sol[T] - 2*s1*X/(s1 + s3)) == 0
assert sp.simplify(ideal_sol[A]) == 0
assert sp.simplify(ideal_sol[R] - (s1 - s3)/(s1 + s3)) == 0
general = boundary_solution(sm)
den = (s1 + sm)*(sm + s3)*X + (s1 - sm)*(sm - s3)/X
num_r = (s1 - sm)*(sm + s3)*X + (s1 + sm)*(sm - s3)/X
assert sp.simplify(general[T] - 4*s1*sm/den) == 0
assert sp.simplify(general[R] - num_r/den) == 0

# Explicit source: gain, reflection, inner growth and image plane
image_z = 2*d - h
for order in (1, 2, 3):
    qn = order*q
    phi = fem(qn, -e3)
    assert close(phi(d), prefactor*np.exp(qn*d), 2e-3)
    assert close(phi(0.0) - 1, (e1 - e3)/(e1 + e3), 1e-2)
    assert close(phi(20.0), prefactor*np.exp(qn*20.0), 2e-3)
    assert close(phi(image_z)*np.exp(-qn*h), prefactor, 2e-3)
ideal = prefactor*np.exp(q*d)
fem_fine = fem(q, -e3)(d).real
fem_coarse = fem(q, -e3, step=0.25)(d).real
assert abs(fem_fine - ideal) < abs(fem_coarse - ideal)

# Spacer material in place of the slab
spacer_gain = prefactor*np.exp(-q*d)
assert close(fem(q, e1)(d), spacer_gain, 2e-3)

# Matching at the input face: same gain, growing reflection
phi = fem(q, -e1)
r_input_match = np.exp(2*q*d)*(e1 - e3)/(e1 + e3)
assert close(phi(d), ideal, 2e-3)
assert close(phi(0.0) - 1, r_input_match, 5e-3)

# Loss: gain, reflection and the position and height of the peak
t_loss, r_loss = response(q, silver)
phi = fem(q, silver)
assert close(phi(d), t_loss, 2e-3)
assert close(phi(0.0) - 1, r_loss, 1e-2)
a = (e1 + silver)*(silver + e3)
b = (e1 - silver)*(silver - e3)
q_peak = np.log(abs(b/a))/(2*d)
peak = abs(4*e1*silver)/np.sqrt(2*abs(a*b) + 2*(a*np.conj(b)).real)
around = [abs(fem(f*q_peak, silver)(d)) for f in (0.97, 1.0, 1.03)]
assert around[1] > around[0] and around[1] > around[2]
assert close(around[1], peak, 2e-3)


def small_loss_peak(loss_value):
    return np.log(2*e3*(e1 + e3)/(abs(e1 - e3)*loss_value))/(2*d)


weak = 0.01
found = minimize_scalar(lambda k: -abs(response(k, -e3 + 1j*weak)[0]),
                        bounds=(0.02, 0.2), method="bounded",
                        options={"xatol": 1e-8})
assert close(found.x, small_loss_peak(weak), 1e-3)

# Lossless detuning: the gain changes sign through a pole
em_pole = -e3 - 0.1
ratio = -(e1 - em_pole)*(em_pole - e3)/((e1 + em_pole)*(em_pole + e3))
q_pole = np.log(ratio)/(2*d)
below, above = [fem(f*q_pole, em_pole)(d).real for f in (0.98, 1.02)]
assert below > 0 > above
assert min(abs(below), abs(above)) > 3*prefactor*np.exp(q_pole*d)/2

# Retardation: closed form against integration, and the static limit
periods = (160.0, 120.0, 90.0, 60.0, 40.0)
for p in periods:
    qp = 2*np.pi/p
    assert close(fem(qp, silver)(d), response(qp, silver)[0], 3e-3)
    for em in (-e3, silver):
        assert close(maxwell_gain(qp, em, k0), response(qp, em, k0=k0)[0], 1e-6)
assert close(maxwell_gain(q, -e3, k0/100), ideal, 1e-3)

t_ret = abs(response(q, -e3, k0=k0)[0])
t_full = abs(response(q, silver, k0=k0)[0])
t_minus = abs(response(q, silver - detuning, k0=k0)[0])
t_plus = abs(response(q, silver + detuning, k0=k0)[0])
t_resist = abs(response(q, silver, e_out=e3 + 1j*resist_loss, k0=k0)[0])
t_thick = abs(response(q, silver, k0=k0, d=d + 1)[0])
omega = 2*np.pi*const.c/(wavelength*1e-9)
photon_ev = const.hbar*omega/const.e
nonlocal_size = q*1e9*fermi_speed/omega

print(f"input e1, exit e3: {e1:.2f}, {e3:.2f} (dimensionless)")
print(f"silver permittivity: {silver.real:.2f} + {silver.imag:.2f} i")
print(f"slab thickness d, mask distance h: {d:.0f}, {h:.0f} nm")
print(f"grating period: {period:.0f} nm")
print(f"vacuum wavelength: {wavelength:.0f} nm")
print(f"photon energy: {photon_ev:.3f} eV")
print(f"wavenumber q: {q:.5f} 1/nm")
print(f"vacuum wavenumber k0: {k0:.5f} 1/nm")
print(f"q*d: {q*d:.4f}")
print(f"exp(q*d): {np.exp(q*d):.4f}")
print(f"prefactor 2e1/(e1+e3): {prefactor:.4f}")
print(f"ideal potential gain: {ideal:.4f}")
print(f"finite-element gain, step 0.125 nm: {fem_fine:.4f}")
print(f"shift from step 0.25 to 0.125 nm: {fem_fine - fem_coarse:.1e}")
print(f"gain with spacer instead of silver: {spacer_gain:.4f}")
print(f"ideal slab over spacer, static amplitude ratio: {ideal/spacer_gain:.2f}")
print(f"ideal reflection r: {(e1 - e3)/(e1 + e3):.4f}")
print(f"static r if lossless slab is matched to e1 instead: {r_input_match:.3f}")
print(f"image depth below exit face: {image_z - d:.1f} nm")
print(f"gain modulus, loss only: {abs(t_loss):.3f}")
print(f"gain modulus, retardation only: {t_ret:.3f}")
print(f"gain modulus, loss and retardation: {t_full:.3f}")
print(f"static lossy peak: gain {peak:.3f}")
print(f"static lossy peak: period {2*np.pi/q_peak:.2f} nm")
print(f"small-loss estimate: period {2*np.pi/small_loss_peak(loss):.2f} nm")
print(f"lossless pole at em={em_pole:.1f}: period {2*np.pi/q_pole:.2f} nm")
print("gain moduli: ideal / static lossy / retarded lossy")
for p in periods:
    qp = 2*np.pi/p
    print(f" period {p:.0f} nm: {prefactor*np.exp(qp*d):.3f} / "
          f"{abs(response(qp, silver)[0]):.3f} / "
          f"{abs(response(qp, silver, k0=k0)[0]):.3f}")
print("variations of the retarded lossy gain at the example period:")
print(f" silver real part {silver.real - detuning:.1f}: {t_minus:.3f}")
print(f" silver real part {silver.real + detuning:.1f}: {t_plus:.3f}")
print(f" resist imaginary part {resist_loss:.2f}: {t_resist:.3f}")
print(f" silver 1 nm thicker: {t_thick:.3f}")
print(f"static lossy |r|: {abs(r_loss):.4f}")
print(f"its back-action at mask, |r|exp(-2qh): {abs(r_loss)*np.exp(-2*q*h):.4f}")
print(f"rough Fermi speed of silver: {fermi_speed:.1e} m/s")
print(f"nonlocal parameter q*vF/omega: {nonlocal_size:.4f}")
print("tests ok")
```

Running it gives:

```
input e1, exit e3: 2.20, 2.90 (dimensionless)
silver permittivity: -2.90 + 0.25 i
slab thickness d, mask distance h: 35, 20 nm
grating period: 120 nm
vacuum wavelength: 375 nm
photon energy: 3.306 eV
wavenumber q: 0.05236 1/nm
vacuum wavenumber k0: 0.01676 1/nm
q*d: 1.8326
exp(q*d): 6.2501
prefactor 2e1/(e1+e3): 0.8627
ideal potential gain: 5.3922
finite-element gain, step 0.125 nm: 5.3922
shift from step 0.25 to 0.125 nm: 6.2e-06
gain with spacer instead of silver: 0.1380
ideal slab over spacer, static amplitude ratio: 39.06
ideal reflection r: -0.1373
static r if lossless slab is matched to e1 instead: -5.362
image depth below exit face: 15.0 nm
gain modulus, loss only: 4.968
gain modulus, retardation only: 6.203
gain modulus, loss and retardation: 5.481
static lossy peak: gain 6.907
static lossy peak: period 86.71 nm
small-loss estimate: period 85.73 nm
lossless pole at em=-3.0: period 73.93 nm
gain moduli: ideal / static lossy / retarded lossy
 period 160 nm: 3.410 / 3.320 / 10.355
 period 120 nm: 5.392 / 4.968 / 5.481
 period 90 nm: 9.933 / 6.860 / 5.000
 period 60 nm: 33.702 / 3.423 / 2.877
 period 40 nm: 210.640 / 0.564 / 0.547
variations of the retarded lossy gain at the example period:
 silver real part -3.2: 4.719
 silver real part -2.6: 7.520
 resist imaginary part 0.05: 5.383
 silver 1 nm thicker: 5.655
static lossy |r|: 1.5086
its back-action at mask, |r|exp(-2qh): 0.1858
rough Fermi speed of silver: 1.4e+06 m/s
nonlocal parameter q*vF/omega: 0.0146
tests ok
```
